\section*{Maxwell-Boltzmann carriers beside a hard wall: density and dead layer}

\section*{Setting}

Electrons fill the half-space $z>0$ of a semiconductor whose surface, at $z=0$, carries a gate insulator. The following model is used until part (f).

\begin{itemize}
\item The insulator is an impenetrable wall, so every wave function vanishes at $z=0$.
\item No potential acts for $z>0$.
\item The gas is dilute: a state of energy $E$ has mean occupation $e^{-\beta(E-\mu)}\ll1$, with $\beta=1/kT$ and chemical potential $\mu$.
\item The effective-mass tensor has a principal axis along $z$, with normal mass $m$ and in-plane masses $m_x,m_y$.
\end{itemize}

A classical gas under these conditions would have uniform density right up to the wall. The problem asks what quantum mechanics changes, and what this means for a gate stack. Formulas keep $\hbar$ and $k$; the permittivities $\varepsilon_s,\varepsilon_{\rm ox},\varepsilon_i$ are absolute, the relative value times $\varepsilon_0$. Setting $\hbar=e=1$ and $4\pi\varepsilon_0=1$, with masses in free-electron masses and $kT$ in hartree, gives the atomic-unit form. The word ``image'' in parts (b) to (e) refers to a mirrored kernel; the electrostatic image charge appears in part (h).

\section*{(a) Reduce the density to a one-dimensional problem}

\textbf{Question.} Express the density through the thermal density matrix, and find the equation and conditions that its normal part obeys.

\textbf{Solution.} With $g$ the spin degeneracy and $\psi_j$ the eigenfunctions of $H$,
\begin{equation}
n(\mathbf r)=g\sum_j e^{-\beta(E_j-\mu)}|\psi_j(\mathbf r)|^2
= g\,e^{\beta\mu}\langle\mathbf r|e^{-\beta H}|\mathbf r\rangle .
\end{equation}
The Hamiltonian is a sum of commuting terms for $x$, $y$ and $z$, so the exponential factorizes. The in-plane factors do not depend on $z$. The whole $z$ dependence lies in $K(z,z')=\langle z|e^{-\beta H_z}|z'\rangle$, with $H_z=-(\hbar^2/2m)\,\partial_z^2$.

Differentiation with respect to $\beta$ gives $\partial_\beta K=-H_zK=(\hbar^2/2m)\,\partial_z^2K$. Define
\begin{equation}
\tau=\frac{\hbar^2\beta}{2m}\equiv\lambda^2,\qquad \lambda=\frac{\hbar}{\sqrt{2mkT}} .
\end{equation}
Then
\begin{equation}
\partial_\tau K=\partial_z^2K,\qquad K(0,z')=0,\qquad K\to\delta(z-z')\ \ (\tau\to0).
\end{equation}
This is a diffusion equation with an absorbing wall, in which inverse temperature plays the part of time.

\section*{(b) Construct the kernel}

\textbf{Question.} Solve this problem by the method of images, and show that the solution is unique.

\textbf{Solution.} Without a wall, plane waves give
\begin{equation}
G(u)=\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,e^{iku-k^2\tau}
=\frac{e^{-u^2/4\tau}}{\sqrt{4\pi\tau}},\qquad u=z-z',
\end{equation}
where the square was completed through $-k^2\tau+iku=-\tau(k-iu/2\tau)^2-u^2/4\tau$. Subtract the kernel of a source mirrored to $-z'$:
\begin{equation}
K(z,z')=\frac{1}{2\sqrt\pi\,\lambda}\left[e^{-(z-z')^2/4\lambda^2}-e^{-(z+z')^2/4\lambda^2}\right].
\end{equation}
Each term obeys the diffusion equation. At $z=0$ the two are equal and cancel. As $\tau\to0$ they become $\delta(z-z')-\delta(z+z')$, and the second delta function has no support for $z,z'>0$.

For uniqueness, apply the kernel to a square-integrable starting function, and let $D$ be the difference of two decaying solutions that approach this function in the mean square. $D$ vanishes at the wall, and $\int_0^\infty D^2dz\to0$ as $\tau\to0$. A pointwise start from zero would not suffice: $z\tau^{-3/2}e^{-z^2/4\tau}$ solves the equation, vanishes at the wall and tends to zero at each fixed $z>0$. Integration by parts gives
\begin{equation}
\frac{d}{d\tau}\int_0^\infty D^2dz=2\int_0^\infty D\,\partial_z^2D\,dz=-2\int_0^\infty(\partial_zD)^2dz\le0 .
\end{equation}
A non-negative quantity that starts at zero and cannot grow stays zero, so $D=0$.

\section*{(c) Find the density}

\textbf{Question.} Obtain $n(z)$ relative to its bulk value $n_b$, and interpret it.

\textbf{Solution.} Set $z'=z$. The first exponential becomes $1$ and the second $e^{-(2z)^2/4\lambda^2}=e^{-z^2/\lambda^2}$. Far from the wall only the first survives, and it fixes $n_b$. Hence
\begin{equation}
n(z)=n_b\left[1-e^{-z^2/\lambda^2}\right].
\end{equation}
Near the wall $n\simeq n_bz^2/\lambda^2$, the square of a wave function that rises linearly. Half the bulk density is reached at $z=\lambda\sqrt{\ln2}$.

The same result follows from standing waves. A wave reflected by the wall has density $2\sin^2kz=1-\cos2kz$ relative to its mean. Averaging over the normalized thermal weight
\begin{equation}
w(k)=\frac{2\lambda}{\sqrt\pi}\,e^{-k^2\lambda^2}\quad(k>0)
\end{equation}
gives $1-n/n_b=\int_0^\infty w\cos2kz\,dk=e^{-z^2/\lambda^2}$. All waves have a node at the wall, and their phases disperse over the distance $\lambda$. The depletion is therefore an interference effect and needs no repulsive force in the semiconductor.

\section*{(d) Find the dead layer}

\textbf{Question.} Define $d$ as the thickness of bulk gas that holds as many carriers as are missing. Find $d$ and its temperature dependence, and confirm it by counting states.

\textbf{Solution.} The Gaussian integral gives
\begin{equation}
d=\int_0^\infty\left(1-\frac{n}{n_b}\right)dz=\frac{\sqrt\pi}{2}\,\lambda
=\hbar\sqrt{\frac{\pi}{8mkT}} .
\end{equation}
With the thermal wavelength $\Lambda=\sqrt{2\pi\hbar^2/mkT}=2\sqrt\pi\,\lambda$ this reads $d=\Lambda/4$. At fixed mass, $d\propto T^{-1/2}$. As $\hbar\to0$ or $T\to\infty$ the layer vanishes and the classical uniform density returns.

For the count, take a box of length $L\gg\lambda$ with levels $k_j=j\pi/L$, $j\ge1$. The sum over all integers $j$ equals $L/(\sqrt\pi\lambda)$ up to exponentially small terms, by Poisson summation. Removing $j=0$ and halving gives
\begin{equation}
Z=\sum_{j\ge1}e^{-j^2\pi^2\lambda^2/L^2}\simeq\frac12\left(\frac{L}{\sqrt\pi\lambda}-1\right)=\frac L\Lambda-\frac12 .
\end{equation}
Each of the two walls removes a quarter of a thermal state. At $1/\Lambda$ states per length, this is a length $\Lambda/4$. Direct level sums for a 200 nm box and mass $0.19$ (in free-electron masses), at 200 and 400 K, give a temperature exponent of $-0.50000$.

\section*{(e) Evaluate it for silicon}

\textbf{Question.} Apply the result to electrons at an unstrained Si(100) surface at 300 K, with $m_l=0.92$ and $m_t=0.19$.

\textbf{Solution.} Silicon has six equivalent valleys, equally filled in the bulk. Two present $m_l$ along the surface normal and four present $m_t$, so the fractions are $1/3$ and $2/3$. The densities add, and so do the deficits:
\begin{align}
d_l&=\tfrac14(4.487\ \text{nm})=1.122\ \text{nm},\\
d_t&=\tfrac14(9.873\ \text{nm})=2.468\ \text{nm},\\
\bar d&=\tfrac13(1.122+2\times2.468)\ \text{nm}=2.02\ \text{nm}\quad(38.2\ \text{bohr}).
\end{align}
The light normal mass dominates because $d\propto m^{-1/2}$ and because twice as many valleys present it. At $z=1$ nm, with $\lambda_l=1.266$ nm and $\lambda_t=2.785$ nm, the relative densities are $0.464$ and $0.121$, and the weighted mean is $0.235$. At 6 nm the mean is $0.994$.

With masses and zero surface field held fixed, $\bar d$ is 2.47, 2.02 and 1.75 nm at 200, 300 and 400 K. The ratio of the outer values is $\sqrt2$, as the law requires. These values assume parabolic valleys. A nonparabolicity $E(1+\alpha E)$ with $\alpha=0.5$ eV$^{-1}$ lowers them to about 2.44, 1.98 and 1.70 nm and changes the exponent to about $-0.52$.

\section*{(f) Connect the dead layer to gate capacitance}

\textbf{Question.} Let a weak constant field $F$ press the electrons towards the wall. Find their mean depth, and the oxide thickness to which the quantum part is equivalent.

\textbf{Solution.} Write $f=eF/kT$, so the potential energy is $kT\,fz$. For $\lambda f\ll1$ the kernel's diagonal is $e^{-fz}$ times the field-free one, with two corrections. Within about $\lambda$ of the wall, the thermal path is displaced by order $\lambda$, a relative error $O(\lambda f)$ over a width $\lambda$. In the interior the mean displacement vanishes by symmetry, which leaves a relative error $O(\lambda^2f^2)$ over the width $1/f$. Both change $Z$ by $O(\lambda f)$. Thus
\begin{equation}
Z=\int_0^\infty\frac{dz}{\Lambda}\,e^{-fz}\left(1-e^{-z^2/\lambda^2}\right)+O(\lambda f)
=\frac{1}{\Lambda f}-\frac14+O(\lambda f).
\end{equation}
In the second term $e^{-fz}$ was replaced by 1, at an error of the same order. Since $F$ enters $H$ through $eFz$,
\begin{equation}
\langle z\rangle=-\frac{\partial\ln Z}{\partial f}
=-\frac{\partial}{\partial f}\left[-\ln f+\ln\left(1-\frac{\Lambda f}{4}\right)+\dots\right]
=\frac{kT}{eF}+\frac\Lambda4+O(\lambda^2f).
\end{equation}
The first term is the classical depth; the centroid lies $d$ deeper. For several valleys with bulk fractions $p_i$, the total sum is proportional to $f^{-1}\sum_ip_i(1-fd_i)$, and the same derivative gives the shift $\sum_ip_id_i=\bar d$.

Now add a few electrons, $\delta N$ per area with density $\delta n(z)$. Their potential obeys $V''=e\,\delta n/\varepsilon_s$. Multiply by $z$ and integrate, with no added field deep inside:
\begin{equation}
\frac{e\,\delta N\langle z\rangle}{\varepsilon_s}=\int_0^\infty zV''dz=\big[zV'\big]_0^\infty-\int_0^\infty V'dz=V(0)-V(\infty).
\end{equation}
An oxide of thickness $t$ drops $e\,\delta N\,t/\varepsilon_{\rm ox}$. The shift $\bar d$ therefore acts as an extra SiO$_2$ thickness
\begin{equation}
t=\bar d\,\frac{\varepsilon_{\rm ox}}{\varepsilon_s}=2.019\ \text{nm}\times\frac{3.9}{11.7}=0.67\ \text{nm}.
\end{equation}
This holds while $F$ is set by other charge and $\delta N$ is too small to alter it, as in weak inversion with a small depletion field. A depletion field is small in this sense only for light doping: in weak inversion it is about 0.03 to 0.05 MV/cm at $10^{16}$ acceptors per cm$^3$ but 0.11 to 0.16 MV/cm at $10^{17}$. The shift is a centroid effect, distinct from the density-of-states capacitance $e^2\partial N/\partial\mu=e^2N/kT$, which lies in series with it. That term is equivalent to an oxide thickness $\varepsilon_{\rm ox}kT/e^2N$. Since $eN\ll\varepsilon_sF$ and $f\bar d\ll1$ here, it is much larger than $t$, so in this regime the dead layer is only a small correction to the electrons' response.

The field scale is $kT/e\bar d=0.13$ MV/cm. Thermal sums over the Airy levels of the linear potential, for both valley types at 300 K, give:
\begin{center}
\begin{tabular}{ccc}
$F$ (MV/cm) & shift (nm) & local exponent of $T$\\
0.01 & 1.99 & $-0.48$\\
0.10 & 1.77 & $-0.31$\\
1.00 & 0.94 & $-0.10$
\end{tabular}
\end{center}
At 0.1 MV/cm the shift is 12\% below $\bar d$, but the inverse-root law is already poor. At 1 MV/cm the law has failed. The length $(\hbar^2/2meF)^{1/3}$ that sets the Airy levels contains no temperature; the remaining dependence combines level occupation, valley repopulation and the subtracted $kT/eF$, which are not separated here.

\section*{(g) Replace Boltzmann by Fermi statistics}

\textbf{Question.} Find $d$ at any degeneracy, again without field, and its low-temperature limit.

\textbf{Solution.} Let $\zeta=e^{\mu/kT}$, with $\mu$ measured from the band edge. The in-plane density of states is constant, so summing the Fermi function over in-plane motion gives each normal wave number the weight
\begin{equation}
h(k)\propto\int_0^\infty\frac{d\epsilon}{\zeta^{-1}e^{k^2\lambda^2+\epsilon}+1}=\ln\left(1+\zeta e^{-k^2\lambda^2}\right).
\end{equation}
As in part (c), $1-n/n_b=\int h\cos2kz\,dk/\int h\,dk$. Integrating up to $z=R$ produces $\sin(2kR)/2k$. For large $R$ this selects $k=0$ with weight $\int_0^\infty\sin(2kR)/(2k)\,dk=\pi/4$. Hence $d=\pi h(0)/(4\int_0^\infty h\,dk)$. Expanding the logarithm for $\zeta<1$,
\begin{equation}
\int_0^\infty h\,dk=\sum_{l\ge1}\frac{(-1)^{l+1}\zeta^l}{l}\,\frac{\sqrt\pi}{2\lambda\sqrt l}
=\frac{\sqrt\pi}{2\lambda}f_{3/2}(\zeta),\qquad
d=\frac\Lambda4\,\frac{\ln(1+\zeta)}{f_{3/2}(\zeta)} .
\end{equation}
For larger $\zeta$, $f_{3/2}$ is defined by the integral instead of the series. For $\zeta\to0$ the ratio tends to 1.

In the degenerate limit put $\eta=\ln\zeta\gg1$. Then $h\simeq\eta-k^2\lambda^2$ up to $k_F=\sqrt\eta/\lambda$, so $\int h\,dk=\tfrac23\eta k_F$ and
\begin{equation}
d\to\frac{\pi\eta}{4}\,\frac{3}{2\eta k_F}=\frac{3\pi}{8k_F}.
\end{equation}
At fixed density this no longer depends on temperature. For silicon at 300 K the ratio is $0.99995$ at $10^{16}$ cm$^{-3}$. At $10^{20}$ cm$^{-3}$ it is $0.713$, which lowers the field-free $\bar d$ to 1.44 nm. This last value shows the effect of statistics alone and is not the profile in silicon doped to that level. There the screening length, about 0.6 nm, is shorter than $\bar d$, so the uncovered donors of part (h) create a well of about $5\,kT$ at the wall. With that potential included self-consistently, the deficit counted from the wall reaches at most about 0.5 nm, at $z\approx0.8$ nm, and is refilled by about 5 nm.

\section*{(h) Judge the model for a real gate stack}

\textbf{Question.} For $10^{16}$ donors per cm$^3$ at 300 K and zero surface field, estimate the effects of a finite barrier, of uncovered donor charge and of the dielectric mismatch.

\textbf{Solution.} \emph{Finite barrier.} For a barrier of height $U$ and mass $m_i$, a wave in silicon becomes $\sin(kz+\varphi)$, joined to $e^{\kappa z}$ at $z<0$, with $\hbar^2\kappa^2/2m_i=U-\hbar^2k^2/2m$. Continuity of $\psi$ and $\psi'/\text{mass}$ gives $\tan\varphi=km_i/(m\kappa)$. The deficit density is now the average of $\cos(2kz+2\varphi)$. Its integral has the same upper-limit term as before, because $\varphi\to0$ as $k\to0$, and a new lower-limit term:
\begin{equation}
d_U=d-\int_0^\infty w(k)\,\frac{\sin2\varphi}{2k}\,dk .
\end{equation}
Levels above the barrier have negligible weight. With 1.5 eV and $m_i=0.2$ for HfO$_2$, the valley average falls from 2.02 to 1.75 nm ($-14\%$). With 3.1 eV and $m_i=0.5$ for SiO$_2$ it falls to 1.72 nm ($-15\%$). With these inputs the higher barrier does not give the smaller correction, because for small $k$ the shift $\varphi/k\simeq m_i/(m\kappa)$ scales as $\sqrt{m_i/U}$. The ordering rests on rough masses: an SiO$_2$ mass of 0.4 gives 1.75 nm, and 0.3 gives 1.79 nm. It also rests on the matching rule: continuity of $\psi'$ alone gives 1.67 nm for HfO$_2$ and 1.86 nm for SiO$_2$. In-plane mass differences and leakage through a thin insulator are neglected. So is the large in-plane wave vector of the four $m_t$ valleys, about $0.85\cdot2\pi/a_{\rm Si}$ with $a_{\rm Si}$ the lattice constant. If the interface conserved it, these valleys would face a higher effective barrier; a parabolic insulator band, crude so far from its edge, would then give about 1.93 nm for HfO$_2$ and 1.84 nm for SiO$_2$.

\emph{Uncovered donors.} Let $q(z)$ be the averaged deficit $1-n/n_b$ and $u=eV/kT$. Since $V$ varies little over $\lambda$, $n\simeq N_D(1-q)(1+u)$. The product $qu$ is confined to the wall layer and affects $u(0)$ only at second order in $\bar d/L_D$. Without it, Poisson's equation becomes $u''=(u-q)/L_D^2$, with $L_D^2=\varepsilon_skT/e^2N_D$ and $u'(0)=0$. Multiplying by $e^{-z/L_D}$ and integrating by parts twice cancels the integrals of $u$ and leaves
\begin{equation}
u(0)=\frac1{L_D}\int_0^\infty e^{-z/L_D}q(z)\,dz\simeq\frac{\bar d}{L_D}.
\end{equation}
Here $L_D=40.9$ nm and $u(0)=0.048$, or 1.2 mV, so the profile near the wall changes by about 5\%. Integrating Poisson's equation itself gives $\int(q-u)\,dz=0$: the missing electrons reappear, spread over the Debye length. Thus $\bar d$ describes the deficit counted out to a distance large against $\lambda$ but small against $L_D$, not the total charge. The window is narrow here: counted to 6, 10 and 20 nm, the net deficit $\int(q-u)\,dz$ is about 1.74, 1.58 and 1.24 nm, and keeping the product $qu$ raises these values by about 5\%.

\emph{Dielectric mismatch.} Matching potential and normal displacement at the interface gives an image charge $r$ times the electron's own, with $r=(\varepsilon_s-\varepsilon_i)/(\varepsilon_s+\varepsilon_i)$. Integrating the force $re^2/[4\pi\varepsilon_s(2z)^2]$ from $z$ to infinity yields the energy $re^2/(16\pi\varepsilon_sz)$. At $z=\bar d$ it is $-4.0$ meV ($-0.15\,kT$) for HfO$_2$ and $+7.6$ meV ($+0.29\,kT$) for SiO$_2$, each filling the half-space. The Boltzmann factors are about 1.17 and 0.74. The energy is $kT\,a/z$, with $a\simeq-0.3$ nm for HfO$_2$ and $+0.6$ nm for SiO$_2$. Outside the dead layer it changes the deficit by about $a\int dz/z$, which grows with the logarithm of the counting distance until the carriers screen the image, at a distance of order $L_D/2$. Between 2 and 20 nm the unscreened estimate is $a\ln10$, or about $-0.7$ and $+1.4$ nm. Screening already weakens the image inside this range: thermal level sums with the linearly screened image, counted to 20 nm, give about $-0.45$ and $+1.1$ nm. Its long range thus makes this correction larger than that of the finite barrier, clearly for SiO$_2$. For HfO$_2$ the comparison depends on the permittivity, taken here as 20: the image term is about $-0.2$ nm at 16, below the barrier correction of 0.27 nm, and $-0.7$ nm at 25.

\emph{The real case.} The masses, barriers and permittivities are rough typical values for silicon and its gate insulators. If a hafnium-oxide stack contains a thin SiO$_2$-like interlayer, neither half-space is the actual structure. A transistor in strong inversion also breaks the weak-field assumption. At 1 MV/cm in silicon the model's centroid shift is 0.94 nm, equivalent to 0.31 nm of SiO$_2$ instead of 0.67 nm. This assumes a fixed field and a dilute gas, and strong inversion breaks both: at $10^{16}$ to $10^{17}$ acceptors per cm$^3$, most of such a field ends on 5 to $6\times10^{12}$ electrons per cm$^2$, with $\mu$ near the lowest level. For this doping a self-consistent solution with Fermi statistics, compared with the classical self-consistent one at the same surface field, gives a shift of about 1.1 nm for the mean depth and 0.8 nm for the added charge; at $10^{18}$ cm$^{-3}$ the two shifts are about 1.0 and 0.9 nm. Continuity of displacement then puts 3.0 MV/cm in an SiO$_2$ interlayer, below its rough breakdown field of 10 MV/cm. The inverse-root law belongs to dilute carriers near zero surface field; even there, the image energy can shift the deficit counted to 20 nm by about 0.2 to 1.1 nm, depending on the insulator, so 2.0 nm is only a rough estimate for a real stack. The numerical output lists the inputs and the main values; the self-consistent, screened-image, depletion-field, nonparabolic and parameter-variation figures are not in it.

\section*{Calculated quantities}
\begin{verbatim}
inputs: m_l = 0.92, m_t = 0.19 (free-electron masses)
inputs: T = 300 K, donors = 1e+16 cm^-3
inputs: permittivity Si 11.7, HfO2 20.0, SiO2 3.9
inputs: HfO2 barrier 1.5 eV, mass 0.2
inputs: SiO2 barrier 3.1 eV, mass 0.5
kT = 25.85 meV
m_l: lam = 1.266 nm, Lam = 4.487 nm
m_l: half density at 1.054 nm, d = 1.122 nm
m_t: lam = 2.785 nm, Lam = 9.873 nm
m_t: half density at 2.319 nm, d = 2.468 nm
averaged n/n_bulk at 0.5 nm = 0.0693
averaged n/n_bulk at 1.0 nm = 0.2354
averaged n/n_bulk at 2.0 nm = 0.5745
averaged n/n_bulk at 4.0 nm = 0.9152
averaged n/n_bulk at 6.0 nm = 0.9936
averaged d at 200 K = 2.473 nm
averaged d at 300 K = 2.019 nm
averaged d at 400 K = 1.749 nm
averaged d at 300 K = 38.2 bohr
exponent of T from box-level sums = -0.50000
equivalent SiO2 thickness of d = 0.673 nm
d with finite HfO2 barrier = 1.745 nm (-13.6 %)
d with finite SiO2 barrier = 1.718 nm (-14.9 %)
effective band density at 300 K = 2.744e+19 cm^-3
n = 1e+16 cm^-3: eta = -7.92, d(Fermi)/d(Boltzmann) = 0.99995
n = 1e+20 cm^-3: eta = 2.52, d(Fermi)/d(Boltzmann) = 0.71331
Debye length = 40.9 nm, d/L_D = 0.0494
self-consistent potential at wall = 0.0477 kT/e = 1.23 mV
image energy at z = d, HfO2: -3.99 meV = -0.154 kT
image energy at z = d, SiO2: 7.62 meV = 0.295 kT
field scale kT/(e d) = 0.128 MV/cm
field 0.01 MV/cm: kT/(eF) = 25.852 nm, shift = 1.993 nm
field 0.01 MV/cm: T exponent of shift = -0.481
field 0.10 MV/cm: kT/(eF) = 2.585 nm, shift = 1.774 nm
field 0.10 MV/cm: T exponent of shift = -0.308
field 1.00 MV/cm: kT/(eF) = 0.259 nm, shift = 0.941 nm
field 1.00 MV/cm: T exponent of shift = -0.095
field in HfO2 at 1 MV/cm in Si = 0.58 MV/cm
field in SiO2 at 1 MV/cm in Si = 3.00 MV/cm
\end{verbatim}
